# Zero Free Charge and Zero Total Charge on a Platinum Electrode

**Comment on the argument that platinum has a single potential of zero charge**

The manuscript treats platinum in a non-adsorbing 1:1 electrolyte and argues as follows. (a) The Lippmann equation makes the charge density minus the slope of the interfacial tension \(\gamma\) against potential, so the maximum of \(\gamma\), the zero of the charge passed through the circuit and the zero of the field in the diffuse layer are one potential. (b) Adsorbed H and OH are neutral and do not enter the charge. (c) The capacitance is positive, so the charge crosses zero once. (d) Near that zero the coverages are about a percent or less and can be ignored, so the zero does not move with pH.

Each claim is examined below in a mean-field model that can be solved completely. The algebra is in atomic units with \(e=1\); numbers are in eV, V and Å.

**The model**

\(E\) is the electrode potential on the standard hydrogen scale and \(U=E+k\,\mathrm{pH}\), with \(k=kT\ln 10\), is the potential on the reversible hydrogen scale (\(kT\) is the thermal energy). The solution is ideal, so the proton chemical potential is a constant minus \(k\,\mathrm{pH}\). The free charge \(\sigma\) is defined as minus the ionic charge per area of the diffuse layer. No ion adsorbs specifically, and H* and OH* count as neutral: any partial charge on them, with its countercharge in the metal, is a dipole that shifts the potential by \(\chi_i\theta_i\) at coverage \(\theta_i\).

The pH is varied at fixed total concentration \(c\), HX (or MOH) replacing MX. With a fraction \(x\) of the cations being protons, both cations have the same Boltzmann factor, so their diffuse excesses are \(x\Gamma_+\) and \((1-x)\Gamma_+\). Their chemical potentials change by \(kT\,dx/x\) and \(-kT\,dx/(1-x)\), and their contribution to the Gibbs adsorption equation is \(\Gamma_+kT(dx-dx)=0\). The diffuse layer therefore does not depend on pH; the alkaline case is the same with anions. Since \(x\le1\), the \(c=0.1\) M used below covers pH 1 to about 13. At pH 1, the edge of this range, derivatives toward lower pH (including raising \(E\) at fixed \(U\)) are formal continuations of the model.

Let \(y=\phi/kT\), \(\epsilon=\epsilon_r/4\pi\) and \(c_\pm=c\,e^{\mp y}\). Poisson's equation \(\epsilon\phi''=2c\sinh y\) becomes \(y''=\kappa^2\sinh y\) with \(\kappa^2=2c/\epsilon kT\). Multiplying by \(y'\) and integrating from the bulk gives \(y'^2=2\kappa^2(\cosh y-1)=4\kappa^2\sinh^2(y/2)\), and the decaying branch is \(y'=-2\kappa\sinh(y/2)\). Gauss's law \(\sigma=-\epsilon\phi'(0)\) then gives

\[\sigma=\sigma_0\sinh(y_0/2),\qquad \sigma_0=2\epsilon\kappa kT,\qquad \sigma_0^2=8\epsilon kTc .\]

The grand potential of the layer is \(W_d=\int[\tfrac12\epsilon\phi'^2+kT\sum_\pm(c_\pm\ln\frac{c_\pm}{c}-c_\pm+c)]dx\). The ionic sum equals \(2ckT(y\sinh y-\cosh y+1)\). Integration by parts with Poisson's equation gives \(\int\epsilon\phi'^2dx=\sigma\phi_0-2ckT\int y\sinh y\,dx\), which removes the \(y\sinh y\) term:

\[W_d=\sigma\phi_0-\int\left[\tfrac12\epsilon\phi'^2+2ckT(\cosh y-1)\right]dx .\]

This form is stationary in \(\phi(x)\) at the Poisson–Boltzmann solution, so \(dW_d/d\sigma=\phi_0=2kT\,\mathrm{asinh}(\sigma/\sigma_0)\). Integrating with \(\int\mathrm{asinh}\,u\,du=u\,\mathrm{asinh}\,u-\sqrt{1+u^2}\) and adding a Helmholtz capacitor \(C_H\) in series,

\[W=\frac{\sigma^2}{2C_H}+2kT\left[\sigma\,\mathrm{asinh}\frac{\sigma}{\sigma_0}-\sqrt{\sigma^2+\sigma_0^2}+\sigma_0\right],\quad W''=\frac1C=\frac1{C_H}+\frac{2kT}{\sqrt{\sigma^2+\sigma_0^2}} .\]

Hence \(C_0\equiv C(0)\le C(\sigma)<C_H\). A numerical solution of the boundary-value problem at \(\sigma=0.004\) e/Å\(^2\), integrated by quadrature, gives \(W_d=1.50497\times10^{-4}\) eV/Å\(^2\), as does the closed form.

The electron reservoir has electrochemical potential \(-E\) plus a constant. A free charge \(\sigma\) sends \(\sigma\) electrons to it, which contributes \(-\sigma E\), the constant going into \(E_0\). The step H\(^+\)+e\(^-\to\) H* draws a proton and an electron and costs \(E+k\,\mathrm{pH}-U_H=U-U_H\). The step H\(_2\)O \(\to\) OH*+H\(^+\)+e\(^-\) returns both and costs \(U_O-U\). For \(n\) shared sites per area, vacancy fraction \(\theta_v=1-\theta_H-\theta_O\) and repulsions \(g_i>0\) between like adsorbates,

\[\omega=W+\sigma(E_0+\chi\cdot\theta-E)+n\Big[\theta_H(U-U_H)-\theta_O(U-U_O)+\tfrac12\sum_{H,O} g_i\theta_i^2+kT\sum_{H,O,v}\theta\ln\theta\Big],\]

with \(\chi\cdot\theta=\chi_H\theta_H+\chi_O\theta_O\), and \(\gamma(E,U)=\min\omega\) up to a constant. The slope of \(\theta\ln\theta\) diverges at zero, so the minimum is interior. Since \(\partial_{\theta_i}\sum\theta\ln\theta=\ln(\theta_i/\theta_v)\), stationarity reads

\[E=E_0+W'(\sigma)+\chi\cdot\theta,\]
\[kT\ln\frac{\theta_H}{\theta_v}=-(U-U_H)-g_H\theta_H-\frac{\chi_H\sigma}{n},\qquad kT\ln\frac{\theta_O}{\theta_v}=U-U_O-g_O\theta_O-\frac{\chi_O\sigma}{n}.\]

These are competitive Frumkin isotherms with a field–dipole term. The Hessian \(\mathsf H\) in \(x=(\sigma,\theta_H,\theta_O)\) has entry \(1/C\) in the corner, \(\chi_i\) in the border and block \(nM\), with \(M_{ij}=(kT/\theta_i+g_i)\delta_{ij}+kT/\theta_v\). It is positive definite if \(M\) is and the Schur complement \(1/C-\chi\cdot(nM)^{-1}\chi\) is positive. Because \(1/\theta_i>1\) and the \(kT/\theta_v\) term is positive semidefinite, \(M\ge\mathrm{diag}(g_i+kT)\); with \(C<C_H\), the condition \((C_H/n)\sum\chi_i^2/(g_i+kT)<1\) is sufficient. Under it the state is unique and smooth in \(E\) and \(U\).

**Claims (a) and (b): two derivatives and two charges**

At the minimum \(\partial\omega/\partial x=0\), so a derivative of \(\gamma\) is the explicit derivative of \(\omega\). At fixed \(U\), \(E\) appears in \(-\sigma E\) alone. At fixed pH, \(dU=dE\) and the adsorption terms also vary:

\[-\Big(\frac{\partial\gamma}{\partial E}\Big)_{U}=\sigma,\qquad -\Big(\frac{\partial\gamma}{\partial E}\Big)_{\mathrm{pH}}=Q=\sigma-n\theta_H+n\theta_O .\]

\(Q\) is the total charge: the number of electrons per area handed to the circuit when the interface is formed from bulk metal and solution. Each H* took one electron in and each OH* gave one out, whatever charge the adsorbate ends up carrying. Neutrality of the product is thus no ground for (b). An experiment in one solution holds pH fixed, so its Lippmann slope is \(-Q\), and integrated current gives differences of \(Q\). If the adsorbates are displaced at fixed \(E\) by a neutral molecule such as CO, the charge passed is the final total charge minus \(Q\), again not \(\sigma\). The slope \(-\sigma\) requires changing \(E\) and pH together so that \(U\), which is minus the chemical potential of hydrogen up to a constant, stays fixed. Claim (a) takes the derivative of the first experiment and gives it the meaning of the second.

Two qualifications belong here. Since OH* is water minus H, the fixed-pH derivative and \((\partial\gamma/\partial U)_E=n(\theta_H-\theta_O)\) involve the difference of the coverages, not each separately. And reading the fixed-\(U\) slope as a free charge depends on the conventions above: if OH* is assigned a charge \(-\lambda\) and \(\sigma+\lambda n\theta_O\) is called the metal charge, that quantity has another zero, while \(Q\) is untouched.

Write \(E_t\) for the zero of \(Q\) (pztc) and \(E_f\) for a zero of \(\sigma\) (pzfc). At \(\sigma=0\), \(W'=0\) and the dipole terms leave the isotherms, so

\[E_f=E_0+\chi\cdot\theta^0(E_f+k\,\mathrm{pH}),\qquad Q(E_f)=n(\theta_O-\theta_H),\]

where \(\theta^0(U)\) solves the plain Frumkin isotherms.

**Claim (c), the part that holds: one zero of \(Q\)**

Fix pH and the coverages and minimise over \(\sigma\) alone, obtaining \(f_\theta(E)\). Then \(f_\theta'=-\sigma+n(\theta_H-\theta_O)\) with \(W'(\sigma)=E-E_0-\chi\cdot\theta\), so \(d\sigma/dE=C\) and \(f_\theta''=-C\le-C_0\). Each \(f_\theta+\tfrac12C_0E^2\) is therefore concave. A pointwise minimum \(m\) of concave functions \(F_\theta\) is concave, because \(F_\theta\) at an interpolated point is at least the interpolation of its end values, which is at least the interpolation of the end values of \(m\), for every \(\theta\). So \(\gamma+\tfrac12C_0E^2\) is concave, its slope \(-Q+C_0E\) does not rise, and

\[Q(E_2)-Q(E_1)\ge C_0\,(E_2-E_1)\quad\text{for }E_2>E_1 .\]

\(Q\) is increasing and unbounded both ways, and continuous when \(\omega\) is convex, so it has exactly one zero, the maximum of \(\gamma\) at that pH. The proof did not use convexity in \(\theta\). If attraction produces a first-order transition, the maximum of \(\gamma\) stays unique, but \(Q\) may jump across zero there instead of vanishing.

Applying the inequality between \(E_t\) and any \(E_f\), with \(Q(E_t)=0\), gives

\[\mathrm{sign}(E_t-E_f)=\mathrm{sign}(\theta_H-\theta_O)_{E_f},\qquad |E_t-E_f|\le\frac{n}{C_0}\,|\theta_H-\theta_O|_{E_f}.\]

The opposite overstatement, that any charge-transferring adsorption separates the zeros, is also false: they coincide if and only if \(\theta_H=\theta_O=\theta^*\) at \(\sigma=0\). Adding and subtracting the two isotherms there,

\[\frac{\theta^*}{1-2\theta^*}=\exp\Big[-\frac{U_O-U_H+(g_H+g_O)\theta^*}{2kT}\Big],\qquad U^*=\frac{U_H+U_O}{2}+\frac{(g_O-g_H)\theta^*}{2}.\]

The left side rises from 0 to \(\infty\) and the right side falls, so \(\theta^*\) is unique. Then \(E=E_0+(\chi_H+\chi_O)\theta^*\), and \(U^*=E+k\,\mathrm{pH}\) fixes a single \(\mathrm{pH}^*=[U^*-E_0-(\chi_H+\chi_O)\theta^*]/k\) in this model.

**Claim (c), the part that fails: \(\sigma\) can fall**

Differentiate the stationarity condition \(\partial\omega/\partial x=0\). Its explicit derivative with respect to \(E\) at fixed pH is \((-1,n,-n)=-v\), and with respect to \(U\) at fixed \(E\) it is \((0,n,-n)=-w\). Hence \(dx/dE=\mathsf H^{-1}v\) and \(\partial x/\partial U=\mathsf H^{-1}w\). Since \(Q=v\cdot x\),

\[\frac{dQ}{dE}=v\cdot\mathsf H^{-1}v,\qquad\frac{d\sigma}{dE}=e_1\cdot\mathsf H^{-1}v .\]

The first is a quadratic form of a positive matrix. The second, with \(e_1=(1,0,0)\), is a mixed element whose sign stability does not fix. For OH alone, \(\mathsf H=\begin{pmatrix}1/C&\chi\\ \chi&K\end{pmatrix}\) with \(K=n[kT/\theta(1-\theta)+g]\), \(v=(1,n)\), determinant \(D=K/C-\chi^2\) and inverse \(D^{-1}\begin{pmatrix}K&-\chi\\-\chi&1/C\end{pmatrix}\), so

\[\frac{d\sigma}{dE}=\frac{K-n\chi}{D},\qquad\frac{dQ}{dE}=\frac{K-2n\chi+n^2/C}{D}.\]

The smallest \(K\) is \(n(4kT+g)\), at \(\theta=\tfrac12\). The free charge falls near half coverage if \(\chi>4kT+g\), and \(D>0\) is assured if \(\chi^2<n(4kT+g)/C_H\). In that window the isotherm is smooth and stable, yet the growing dipole layer takes up potential faster than \(E\) supplies it, and the drop left for the double layer shrinks.

Counting zeros uses the pzfc equation in terms of \(\theta\). Inserting \(U=U_O+g\theta+kT\ln[\theta/(1-\theta)]\) and \(E_f=E_0+\chi\theta\) into \(U-E_f=k\,\mathrm{pH}\),

\[k\,\mathrm{pH}=U_O-E_0+(g-\chi)\theta+kT\ln\frac{\theta}{1-\theta}.\]

The right side runs from \(-\infty\) to \(\infty\) with slope \(K/n-\chi\), which vanishes at \(\theta(1-\theta)=kT/(\chi-g)\). For \(\chi>4kT+g\) it has a local maximum at the smaller root and a local minimum at the larger, and any pH between those two values has three solutions. This does not conflict with the fixed-\(U\) Lippmann equation. The concavity proof holds at fixed \(U\) as well, with \(\sigma\) in place of \(Q\), so each line of fixed \(U\) carries one zero of \(\sigma\); three different lines place theirs at the same pH.

**Claim (d): small coverage and the pH dependence**

The bound shows the relevant scale, \(n/C_0\), the potential that would store one electron per site in the double layer if its capacitance stayed at \(C_0\). For dilute H alone (\(\theta_v\approx1\), no OH, \(|\sigma|\ll\sigma_0\) so that \(W'=\sigma/C_0\)), \(Q=0\) means \(\sigma=n\theta\) and \(E_t=E_0+\theta(n/C_0+\chi_H)\). The isotherm becomes

\[kT\ln\theta=-(E_0+k\,\mathrm{pH}-U_H)-\theta\,(n/C_0+\chi_H)-g_H\theta-\chi_H\theta ,\]

the dipole entering once through \(E_t\) and once through the field term. Thus \(\theta e^{a\theta}=A\) with \(a=(n/C_0+2\chi_H+g_H)/kT\) and \(A=e^{-(E_0+k\mathrm{pH}-U_H)/kT}\), and multiplying by \(a\) gives \(a\theta=L(aA)\), where the Lambert function \(L\) solves \(Le^L=aA\). The shift is linear in \(A\) for \(aA\ll1\), where \(L\approx aA\), and logarithmic for \(aA\gg1\). For dilute H the test for negligibility is therefore \(\theta\,n/C_0\), with \(\theta\) taken at the pztc, against the accuracy wanted, not \(\theta\ll1\). Where a dipole also moves the pzfc appreciably, as OH does at pH 7 below, the gap can be larger than this.

Along the pztc \(dQ=0\), and along the pzfc \(dE_f=s\,(dE_f+k\,d\mathrm{pH})\), so

\[\frac{dE_t}{d\mathrm{pH}}=-k\,\frac{v\cdot\mathsf H^{-1}w}{v\cdot\mathsf H^{-1}v},\qquad\frac{dE_f}{d\mathrm{pH}}=\frac{ks}{1-s},\qquad s=\chi\cdot\frac{d\theta^0}{dU}=\chi\cdot(nM)^{-1}(-n,n).\]

Without dipoles \(\mathsf H\) is block diagonal. Then \(E_f=E_0\) at every pH, while \(dE_t/d\mathrm{pH}=-kC_a/(C+C_a)\), where \(C_a=n\,(-1,1)\cdot M^{-1}(-1,1)\) is the adsorption capacitance, equal to \(n(\theta_H+\theta_O)/kT\) at leading order in coverage. In the dilute-H form, \(\ln\theta+a\theta=\ln A\) gives \(d\theta\,(1+L)/\theta=-\ln10\,d\mathrm{pH}\), and with \(\theta=L/a\),

\[\frac{dE_t}{d\mathrm{pH}}=-k\,\frac{n/C_0+\chi_H}{n/C_0+2\chi_H+g_H}\,\frac{L}{1+L}.\]

For OH alone \(s=n\chi/K\), and \(dE_f/d\mathrm{pH}=k\chi/(K/n-\chi)\) diverges at the folds found above.

**Numbers**

The parameters are round values and are not fitted. The site spacing of 2.8 Å, \(E_0=0.3\) V and the positions of the two isotherms are set to the rough sizes recalled for Pt(111), where H adsorbs below roughly 0.4 V and OH above roughly 0.6 V on the reversible scale; that gap between the two regions is what platinum contributes. The rest are \(U_H=0.25\) V, \(U_O=0.7\) V, \(g_H=0.3\) eV, \(g_O=0.2\) eV, \(C_H=0.0125\) e/(V Å\(^2\)), \(\epsilon_r=80\), \(c=0.1\) M and \(T=298.15\) K. The dipoles are assumed: \(\chi_H=-0.1\) V, with \(\chi_O=0.2\) V (case A) or 0.5 V (case B). Digits are kept to make the arithmetic traceable.

With \(kT=0.02569\) eV, \(k=0.05916\) V, \(n=0.14728\) Å\(^{-2}\) and \(\sigma_0=2.339\times10^{-3}\) e/Å\(^2\), one finds \(1/C_0=80+0.05138/0.002339=102.0\), or \(C_0=0.009807\) e/(V Å\(^2\)) \(=15.7\) µF/cm\(^2\), and \(n/C_0=15.02\) V. The convexity numbers are 0.018 and 0.097, both below 1, so neither case has a phase transition.

Case A, potentials in V on the standard scale and slopes in V per pH unit:

| pH | \(E_f\) | \(E_t\) | \(E_f\) slope | \(E_t\) slope |
|---|---|---|---|---|
| 1 | 0.2987 | 0.3414 | +0.0026 | −0.0362 |
| 3 | 0.3000 | 0.2996 | +0.0001 | −0.0091 |
| 5 | 0.3034 | 0.2553 | +0.0077 | −0.0376 |
| 7 | 0.4268 | 0.1656 | +0.1069 | −0.0494 |
| 11 | 0.5000 | −0.0455 | 0.0000 | −0.0547 |

At pH 1 the pzfc has \(\theta_H=0.01277\) and negligible OH, so \(E_f=0.3-0.1\times0.01277=0.2987\) V and \(Q=-0.14728\times0.01277=-1.88\times10^{-3}\) e/Å\(^2\), or \(-3.0\) µC/cm\(^2\), on a surface with no diffuse layer. The dilute form has \(a=(15.018-0.2+0.3)/0.02569\approx588\) and \(A=e^{-0.10916/0.02569}=0.01428\), so \(aA=8.40\), \(L=1.636\), \(\theta=2.781\times10^{-3}\) and \(E_t=0.3+2.781\times10^{-3}\times14.918=0.3415\) V, against 0.3414 V from full minimisation. There \(\sigma=n(\theta_H-\theta_O)=+4.09\times10^{-4}\) e/Å\(^2\), or \(+0.66\) µC/cm\(^2\). A coverage of 0.3% goes with a gap of 0.043 V, so (d) fails in this model. The size depends on the unfitted parameters: raising \(C_H\) from 20 to 40 or 100 µF/cm\(^2\) gives 0.035 or 0.028 V, and \(U_H=0.20\) or 0.30 V gives 0.016 or 0.081 V, with \(\theta_H\) at the pztc between 0.1% and 0.5% in all these cases. The slope is \(-0.05916\times(14.918/15.118)\times(1.636/2.636)=-0.0362\) V per pH. With both dipoles removed the zeros are 0.3000 and 0.3413 V, so at this pH the gap comes from the electron count and the dipoles hardly alter it. The bound, \(1.88\times10^{-3}/0.009807=0.19\) V, is loose because H desorbs between the zeros: the mean of \(dQ/dE\) there is \(1.88\times10^{-3}/0.0427=0.044\) e/(V Å\(^2\)), about \(4.5\,C_0\).

At pH 3 the pzfc lies between the adsorption regions, and the manuscript's identification holds to 0.0004 V, under a bound of 0.0005 V. The coincidence formulas give \(\theta^*=1.57\times10^{-4}\), \(U^*=0.4750\) V and \(\mathrm{pH}^*=2.96\). The slopes still differ. With the pztc coverages, \(C_a\approx0.14728\times3.151\times10^{-4}/0.02569=0.00181\) e/(V Å\(^2\)), and the dipole-free leading-order slope is \(-0.05916\times0.00181/0.01161=-0.0092\), close to the full \(-0.0091\). The gap is small mainly because both coverages are: either adsorbate alone would give about \(1.5\times10^{-4}\times15\approx0.002\) V. It is smaller still because H and OH nearly cancel in \(Q\), whereas they add in \(C_a\).

Above pH\(^*\) the tabulated gaps are negative, as the sign rule requires for \(\theta_O>\theta_H\). At pH 7, \(\theta_O=0.634\), \(E_f=0.3+0.2\times0.634=0.4268\) V and \(Q(E_f)=+150\) µC/cm\(^2\); the gap is \(-0.26\) V. The pzfc slope follows from \(K/n-\chi=0.02569/(0.634\times0.366)=0.1107\) V (here \(g_O=\chi_O\) numerically), giving \(0.05916\times0.2/0.1107=+0.107\), larger than \(k\) and opposite in sign to the pztc slope. At pH 11 the pzfc sits on a full OH layer at \(E_0+\chi_O\), while the pztc needs \(\theta_O=0.024\) and its slope has moved toward \(-k\), the value \(-kC_a/(C+C_a)\) takes for \(C_a\gg C\).

Case B lies in the window 0.303 V \(<\chi_O<\) 1.889 V. The folds satisfy \(\theta(1-\theta)=0.02569/0.3\), so \(\theta=0.9054\) and 0.0946, and

\[\mathrm{pH}=\frac{0.4-0.3\times0.9054+0.0580}{0.05916}=3.15,\qquad\frac{0.4-0.3\times0.0946-0.0580}{0.05916}=5.30 .\]

At pH 4 the free charge vanishes at 0.3009, 0.5840 and 0.7974 V, with \(\theta_O=0.0018\), 0.5680 and 0.9948, each equal to \(0.3+0.5\,\theta_O\). The total charge vanishes once, at 0.2858 V. At the middle zero \(C=C_0\), \(K=0.14728\,[0.02569/(0.568\times0.432)+0.2]=0.04488\) eV/Å\(^2\) and \(D=0.04488/0.009807-0.25=4.326\) V\(^2\), so

\[\frac{d\sigma}{dE}=\frac{0.04488-0.07364}{4.326}=-0.00665,\qquad\frac{dQ}{dE}=\frac{0.04488-0.14728+2.2119}{4.326}=0.488\]

in e/(V Å\(^2\)). The capacitance an external circuit sees at equilibrium is positive and about \(50\,C_0\) while the free charge declines.

These formulas were tested against direct minimisation of \(\omega\): the isotherms, both Lippmann equations and \(dQ/dE\) by finite differences at several states in both cases; the pzfc equation, sign rule, bound and slopes at each tabulated pH; the two maxima of \(\gamma\) at pH 1 and 7; pH\(^*\) by root finding; and, in case B, the count of one or three zeros on either side of each fold, with \(dQ/dE\ge C_0\) along each scan. The numerical output follows the text.

**Limits of the analysis and what the manuscript needs**

The model leaves out the reorientation of water (\(E_0\) and \(C_H\) are constants), anion adsorption, oxide formation, repulsion between H and OH beyond site blocking, and dependence of the dipoles on coverage. It lets OH fill a monolayer, so the states with \(\theta_O\) above about one half, which include two of the three zeros in case B and the pzfc at pH 7 and 11, are features of the model and not predictions for Pt(111). Case B shows that stability permits several zeros of \(\sigma\), not that a real surface has them. The dipole was assumed, and the threshold \(4kT+g_O\) belongs to a full monolayer. If OH stops at a coverage \(\theta_m<1\), so that the isotherm contains \(\ln[\theta/(\theta_m-\theta)]\), the threshold rises to \(4kT/\theta_m+g_O\); for \(\theta_m=\tfrac13\) this is 0.508 V, just above \(\chi_O=0.5\) V, and the folds of case B disappear. The margin is thin: they vanish only for \(\theta_m<4kT/(\chi_O-g_O)=0.343\). For larger \(\theta_m\) they persist over a narrower range, pH 5.71 to 5.79 at \(\theta_m=0.40\) and 5.53 to 5.71 at \(\theta_m=0.45\). With specific adsorption of ions the fixed-\(U\) slope would include the adsorbed ions and no longer equal the diffuse-layer charge.

A revised manuscript has to name the variable held fixed in each derivative of \(\gamma\), state which zero each measurement locates and at what pH, and, wherever it equates the two, show that \((n/C_0)|\theta_H-\theta_O|\) at the pzfc, or a sharper estimate of the gap, is below its stated uncertainty in potential.

## Numbers as computed

```
T = 298.15 K, kT = 0.02569 eV, k = kT ln10 = 0.05916 V
site spacing = 2.8 A, n = 0.14728 A^-2
n e = 236.0 microC/cm^2
eps_r = 80.0, c = 0.1 M = 6.0221e-05 A^-3, Debye length = 9.711 A
C_H = 0.0125 e/(V A^2), sigma0 = 2.33931e-03 e/A^2
C0 = 0.009807 e/(V A^2) = 15.71 microF/cm^2
lever n/C0 = 15.018 V per monolayer
E0 = 0.3 V, U_H = 0.25 V, U_O = 0.7 V, g_H = 0.3 eV, g_O = 0.2 eV
chi_H = -0.1 V, chi_O = 0.2 V (case A), 0.5 V (case B)
diffuse work at sigma = 0.004 e/A^2: PB 1.504971e-04, formula 1.504971e-04 eV/A^2
convexity number, case A = 0.0176 (dimensionless)
convexity number, case B = 0.0966 (dimensionless)
case A (E in V SHE, charges in e/A^2, slopes in V per pH)
pH 1: pzfc 0.2987, pztc 0.3414, gap +0.0427 V
  at pzfc: th_H 1.277e-02, th_O 1.627e-06, Q -1.880e-03
  at pztc: th_H 2.785e-03, th_O 8.459e-06, sigma +4.089e-04
  slopes: pzfc +0.0026, pztc -0.0362; bound on gap 0.1917 V
  main: Q(pzfc) -3.01, sigma(pztc) +0.66 microC/cm^2
pH 3: pzfc 0.3000, pztc 0.2996, gap -0.0004 V
  at pzfc: th_H 1.424e-04, th_O 1.731e-04, Q +4.512e-06
  at pztc: th_H 1.446e-04, th_O 1.705e-04, sigma -3.816e-06
  slopes: pzfc +0.0001, pztc -0.0091; bound on gap 0.0005 V
pH 5: pzfc 0.3034, pztc 0.2553, gap -0.0481 V
  at pzfc: th_H 1.230e-06, th_O 1.703e-02, Q +2.508e-03
  at pztc: th_H 8.021e-06, th_O 3.030e-03, sigma -4.450e-04
  slopes: pzfc +0.0077, pztc -0.0376; bound on gap 0.2557 V
pH 7: pzfc 0.4268, pztc 0.1656, gap -0.2612 V
  at pzfc: th_H 3.758e-11, th_O 6.340e-01, Q +9.338e-02
  at pztc: th_H 2.555e-06, th_O 9.171e-03, sigma -1.350e-03
  slopes: pzfc +0.1069, pztc -0.0494; bound on gap 9.5213 V
  main: Q(pzfc) +149.61, sigma(pztc) -2.16 microC/cm^2
pH 11: pzfc 0.5000, pztc -0.0455, gap -0.5455 V
  at pzfc: th_H 3.433e-20, th_O 9.999e-01, Q +1.473e-01
  at pztc: th_H 8.762e-07, th_O 2.443e-02, sigma -3.599e-03
  slopes: pzfc +0.0000, pztc -0.0547; bound on gap 15.0170 V
dilute form pH 1: a 588.4, A 0.01428, theta 2.7809e-03, pztc 0.3415 V
no dipoles, pH 1: pzfc 0.3000 V, pztc 0.3413 V
coincidence: theta* 1.5700e-04, U* 0.47499 V RHE, pH* 2.9577
case B: window for chi_O 0.3028 to 1.8888 V
folds: theta 0.9054, 0.0946; pH 3.151, 5.301
pH 4 pzfc: 0.3009 V SHE, 0.5375 V RHE, th_O 0.0018
pH 4 pzfc: 0.5840 V SHE, 0.8206 V RHE, th_O 0.5680
pH 4 pzfc: 0.7974 V SHE, 1.0340 V RHE, th_O 0.9948
pH 4 pztc: 0.2858 V SHE
middle pzfc: K 0.04488 eV/A^2, D 4.3260 V^2
middle pzfc: dsigma/dE -0.00665, dQ/dE 0.4876 e/(V A^2)
```
